# Why j+1/2 Replaces j in Semiclassical Angular-Momentum Formulas: verification in Python

```python
"""
Result under test: in semiclassical angular-momentum formulas the length
lam = j + 1/2 has no first-order error, whereas the length j has one.
  kappa = sqrt(j(j+1)) = lam - 1/(8 lam) + ...
  P_l(cos t) = J0(lam t) + O(lam^-2)               at fixed x = lam*t
  P_l(cos t) = sqrt(t/sin t) [J0(lam t) - (B/lam) J1(lam t)] + smaller terms
               at fixed angle t, with B = (1/t - cot t)/8
Symbols: l, j quantum numbers; t polar angle in rad; J0, J1 Bessel functions.
Lengths are in units of hbar; everything else is dimensionless or an angle.
"""
import numpy as np
import mpmath as mp
from scipy.special import eval_legendre, j0, j1, jn_zeros, roots_legendre


def legendre(l, t):
    return eval_legendre(l, np.cos(t))


def amplitude(t):
    return np.sqrt(t / np.sin(t))


def phase_coefficient(t):
    return (1 / t - 1 / np.tan(t)) / 8


def order(error_1, error_2, size_1, size_2):
    """Observed power p in error ~ size**(-p)."""
    return np.log(error_1 / error_2) / np.log(size_2 / size_1)


# --- lengths ---------------------------------------------------------------
l = 10
lam = l + 0.5
kappa = np.sqrt(l * (l + 1))
assert abs((lam - kappa) * 8 * lam - 1) < 1 / lam**2
print(f"l = {l}: bare length l = {l:.4f} hbar")
print(f"l = {l}: exact length kappa = {kappa:.6f} hbar")
print(f"l = {l}: half-shifted length lam = {lam:.4f} hbar")
print(f"l = {l}: lam - kappa = {lam-kappa:.6f}, 1/(8 lam) = {1/(8*lam):.6f} hbar")

# --- wave number read off from the reduced differential equations ----------
mp.mp.dps = 40
l_ode = 5
lam_ode = mp.mpf(l_ode) + mp.mpf(1) / 2


def reduced_legendre(t):
    return mp.sqrt(mp.sin(t)) * mp.legendre(l_ode, mp.cos(t))


def reduced_bessel(t):
    return mp.sqrt(t) * mp.besselj(0, lam_ode * t)


for t_text in ("0.7", "1.3", "2.0"):
    t = mp.mpf(t_text)
    k2_legendre = (-mp.diff(reduced_legendre, t, 2) / reduced_legendre(t)
                   - 1 / (4 * mp.sin(t)**2))
    k2_bessel = (-mp.diff(reduced_bessel, t, 2) / reduced_bessel(t)
                 - 1 / (4 * t**2))
    assert abs(k2_legendre - lam_ode**2) < 1e-9
    assert abs(k2_bessel - lam_ode**2) < 1e-9
print(f"l = {l_ode}: squared wave number from Legendre u''/u at 2 rad = "
      f"{float(k2_legendre):.8f}")
print(f"l = {l_ode}: l(l+1) = {l_ode*(l_ode+1)}, "
      f"(l+1/2)^2 = {float(lam_ode**2):.2f}")

# --- expansion coefficients at fixed x = lam*t ------------------------------
x = np.linspace(0.05, 6.0, 600)
l_big = 200
lam_big = l_big + 0.5
t = x / lam_big
exact = legendre(l_big, t)
for shift in (0.0, 0.25, 1.0):
    measured = lam_big * (j0((l_big + shift) * t) - exact)
    predicted = (0.5 - shift) * x * j1(x)
    assert np.max(abs(measured - predicted)) < 8 / lam_big
second_measured = lam_big**2 * (exact - j0(x))
second_predicted = x**2 * j0(x) / 12 - x * j1(x) / 24
assert np.max(abs(second_measured - second_predicted)) < 10 / lam_big**2

print("Near the pole, max error of J0(k t) for 0 < lam*t <= 5:")
x = np.linspace(0.01, 5.0, 1000)
pole = []
for l_now in (10, 20, 40, 80):
    lam_now = l_now + 0.5
    t = x / lam_now
    exact = legendre(l_now, t)
    pole.append((lam_now, np.max(abs(j0(l_now * t) - exact)),
                 np.max(abs(j0(lam_now * t) - exact))))
    print(f"  l = {l_now:3d}: k=l {pole[-1][1]:.3e}, k=l+1/2 {pole[-1][2]:.3e}")
order_bare = order(pole[-2][1], pole[-1][1], pole[-2][0], pole[-1][0])
order_half = order(pole[-2][2], pole[-1][2], pole[-2][0], pole[-1][0])
assert abs(order_bare - 1) < 0.05 and abs(order_half - 2) < 0.05
print(f"  observed orders: k=l {order_bare:.3f}, k=l+1/2 {order_half:.3f}")

# --- errors at fixed angles, measured against the envelope ------------------
print("Fixed angles 0.2 to 2 rad, sqrt(lam)*max error of sqrt(t/sin t) J0(k t):")
t = np.linspace(0.2, 2.0, 8000)
fixed = []
for l_now in (10, 40, 160):
    lam_now = l_now + 0.5
    exact = legendre(l_now, t)
    errors = [np.sqrt(lam_now) * np.max(abs(amplitude(t) * j0(k * t) - exact))
              for k in (l_now, np.sqrt(l_now * (l_now + 1)), lam_now)]
    corrected = amplitude(t) * (j0(lam_now * t)
                                - phase_coefficient(t) / lam_now * j1(lam_now * t))
    errors.append(np.sqrt(lam_now) * np.max(abs(corrected - exact)))
    fixed.append((lam_now, *errors))
    print(f"  l = {l_now:3d}: k=l {errors[0]:.4f}, k=kappa {errors[1]:.3e}, "
          f"k=l+1/2 {errors[2]:.3e}, with B term {errors[3]:.3e}")
    assert errors[1] > 2 * errors[2]
a, b = fixed[-2], fixed[-1]
assert abs(b[1] / a[1] - 1) < 0.10
# The maximum sits near an interval end, so its oscillation phase blurs orders.
assert abs(order(a[2], b[2], a[0], b[0]) - 1) < 0.2
assert abs(order(a[3], b[3], a[0], b[0]) - 1) < 0.2
assert abs(order(a[4], b[4], a[0], b[0]) - 2) < 0.25

# --- worked values ----------------------------------------------------------
for angle in (0.3, 2.0):
    print(f"l = {l}, angle {angle} rad: P_l = {legendre(l, angle):.6f}")
    print(f"  J0(l t) = {j0(l*angle):.6f}, J0(lam t) = {j0(lam*angle):.6f}")
    print(f"  with sqrt(t/sin t): k=l {amplitude(angle)*j0(l*angle):.6f}, "
          f"k=lam {amplitude(angle)*j0(lam*angle):.6f}")
    print(f"  phase error from using l: {(lam-l)*angle:.3f} rad")

# --- zeros ------------------------------------------------------------------
nodes, _ = roots_legendre(l)
zero_exact = np.sort(np.arccos(nodes))[:3]
bessel_zeros = jn_zeros(0, 3)
print(f"First zeros of P_{l}(cos t), in rad:")
for number, (angle, root) in enumerate(zip(zero_exact, bessel_zeros), 1):
    start = root / lam
    shifted = start - phase_coefficient(start) / lam**2 / 1.0
    assert abs((angle - shifted) / (start - shifted)) < 0.05
    assert abs(start - angle) < abs(root / kappa - angle) < abs(root / l - angle)
    print(f"  {number}: exact {angle:.7f}, k=l {root/l:.7f}, "
          f"k=kappa {root/kappa:.7f}")
    print(f"     k=lam {start:.7f}, k=lam with B shift {shifted:.7f}")


# --- angle between two coupled angular momenta ------------------------------
def scalar_product(a, b, total):
    """Lowest eigenvalue of j1.j2 in the sector M = total, where J = total."""
    m1 = np.arange(max(-a, total - b), min(a, total + b) + 1, dtype=float)
    m2 = total - m1
    ladder = 0.5 * np.sqrt((a * (a + 1) - m1[:-1] * (m1[:-1] + 1))
                           * (b * (b + 1) - m2[:-1] * (m2[:-1] - 1)))
    matrix = np.diag(m1 * m2) + np.diag(ladder, 1) + np.diag(ladder, -1)
    return np.linalg.eigvalsh(matrix)[0]


def triangle_cosine(a, b, c):
    return (c**2 - a**2 - b**2) / (2 * a * b)


print("Cosine between j1=2n and j2=3n coupled to J=4n:")
vector = []
for n in (1, 16, 32):
    a, b, total = 2 * n, 3 * n, 4 * n
    cosine = scalar_product(a, b, total) / np.sqrt(a * (a + 1) * b * (b + 1))
    bare = triangle_cosine(a, b, total)
    half = triangle_cosine(a + 0.5, b + 0.5, total + 0.5)
    vector.append((n, abs(bare - cosine), abs(half - cosine)))
    print(f"  n = {n:2d}: exact {cosine:.6f}, bare {bare:.6f}, half-shifted {half:.6f}")
    if n == 1:
        angles = np.degrees(np.arccos([cosine, bare, half]))
        print(f"  n =  1 angles: exact {angles[0]:.2f}, bare {angles[1]:.2f}, "
              f"half-shifted {angles[2]:.2f} deg")
    assert abs(n * (bare - cosine) - 3 / 16) < 0.2 / n
a, b = vector[-2], vector[-1]
vector_bare = order(a[1], b[1], a[0], b[0])
vector_half = order(a[2], b[2], a[0], b[0])
assert abs(vector_bare - 1) < 0.1 and abs(vector_half - 2) < 0.1
print(f"  observed orders: bare {vector_bare:.3f}, half-shifted {vector_half:.3f}")

print("PASS")
```

Output:

```
l = 10: bare length l = 10.0000 hbar
l = 10: exact length kappa = 10.488088 hbar
l = 10: half-shifted length lam = 10.5000 hbar
l = 10: lam - kappa = 0.011912, 1/(8 lam) = 0.011905 hbar
l = 5: squared wave number from Legendre u''/u at 2 rad = 30.25000000
l = 5: l(l+1) = 30, (l+1/2)^2 = 30.25
Near the pole, max error of J0(k t) for 0 < lam*t <= 5:
  l =  10: k=l 7.129e-02, k=l+1/2 4.855e-03
  l =  20: k=l 3.829e-02, k=l+1/2 1.263e-03
  l =  40: k=l 1.981e-02, k=l+1/2 3.229e-04
  l =  80: k=l 1.007e-02, k=l+1/2 8.170e-05
  observed orders: k=l 0.985, k=l+1/2 2.001
Fixed angles 0.2 to 2 rad, sqrt(lam)*max error of sqrt(t/sin t) J0(k t):
  l =  10: k=l 0.7025, k=kappa 2.894e-02, k=l+1/2 9.394e-03, with B term 2.045e-04
  l =  40: k=l 0.7706, k=kappa 7.622e-03, k=l+1/2 2.465e-03, with B term 1.713e-05
  l = 160: k=l 0.8005, k=kappa 1.913e-03, k=l+1/2 6.177e-04, with B term 1.180e-06
l = 10, angle 0.3 rad: P_l = -0.309274
  J0(l t) = -0.260052, J0(lam t) = -0.306621
  with sqrt(t/sin t): k=l -0.262016, k=lam -0.308936
  phase error from using l: 0.150 rad
l = 10, angle 2.0 rad: P_l = 0.051350
  J0(l t) = 0.167025, J0(lam t) = 0.036579
  with sqrt(t/sin t): k=l 0.247709, k=lam 0.054249
  phase error from using l: 1.000 rad
First zeros of P_10(cos t), in rad:
  1: exact 0.2289443, k=l 0.2404826, k=kappa 0.2292911
     k=lam 0.2290310, k=lam with B shift 0.2289441
  2: exact 0.5255197, k=l 0.5520078, k=kappa 0.5263188
     k=lam 0.5257217, k=lam with B shift 0.5255193
  3: exact 0.8238387, k=l 0.8653728, k=kappa 0.8251006
     k=lam 0.8241646, k=lam with B shift 0.8238380
Cosine between j1=2n and j2=3n coupled to J=4n:
  n =  1: exact 0.117851, bare 0.250000, half-shifted 0.100000
  n =  1 angles: exact 83.23, bare 75.52, half-shifted 84.26 deg
  n = 16: exact 0.238582, bare 0.250000, half-shifted 0.238462
  n = 32: exact 0.244217, bare 0.250000, half-shifted 0.244186
  observed orders: bare 0.981, half-shifted 1.969
PASS
```
